# Overlap Error in a Cross-Bridge Kelvin Resistor and Its Resistivity Threshold: verification in Python

```python
# Cross-bridge Kelvin resistor: overlap error and the contact resistivity
# below which that error exceeds the true interfacial resistance.
# Estimate under test (Schreyer-Saraswat), square contact of side L:
#   R_K = rho/L^2 + (4 Rs delta^2 / 3 W^2) (1 + delta / (2 (W - delta)))
# rho: specific contact resistivity, Rs: diffusion sheet resistance,
# delta: overlap of diffusion around the contact, W = L + 2 delta: arm width.
# The reference is a finite-volume solution of the two-dimensional sheet model.
# Internal units: micrometre, ohm, ohm um^2 (1 ohm um^2 = 1e-8 ohm cm^2).
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import gamma

TO_CM2 = 1e-8


def solve_sheet(rho, Rs, delta, L, h, shift=0.0, under=1.0,
                arm=1.0, tap_arm=None):
    """Unit current enters the left arm and leaves through the contact.
    Returns mean potential at the tap end, at the tap mouth, and the
    largest interface potential. A positive shift moves the contact away
    from both the current arm and the tap. under: sheet resistance ratio
    below the contact."""
    gap, side, s = round(delta / h), round(L / h), round(shift / h)
    m = side + 2 * gap
    a = round(arm * m)
    t = a if tap_arm is None else round(tap_arm * m)
    nx, ny = a + m, m + t
    conductance = np.full((nx, ny), 1.0 / Rs)
    conductance[:a, m:] = 0.0
    contact = np.zeros((nx, ny))
    x0, y0 = a + gap + s, gap - s
    contact[x0:x0 + side, y0:y0 + side] = 1.0
    conductance[contact > 0] /= under
    gx = np.zeros((nx, ny + 1))
    gx[:, :-1] += conductance / 2
    gx[:, 1:] += conductance / 2
    gy = np.zeros((nx + 1, ny))
    gy[:-1, :] += conductance / 2
    gy[1:, :] += conductance / 2
    area = np.zeros((nx + 1, ny + 1))
    for i in (0, 1):
        for j in (0, 1):
            area[i:i + nx, j:j + ny] += contact * h * h / 4
    index = np.arange(area.size).reshape(area.shape)
    p = np.concatenate([index[:-1, :].ravel(), index[:, :-1].ravel()])
    q = np.concatenate([index[1:, :].ravel(), index[:, 1:].ravel()])
    g = np.concatenate([gx.ravel(), gy.ravel()])
    used = g > 0
    p, q, g = p[used], q[used], g[used]
    diagonal = np.bincount(p, g, area.size) + np.bincount(q, g, area.size)
    keep = np.flatnonzero(diagonal > 0)
    diagonal = diagonal + area.ravel() / rho
    every = index.ravel()
    matrix = coo_matrix(
        (np.concatenate([-g, -g, diagonal]),
         (np.concatenate([p, q, every]), np.concatenate([q, p, every]))),
        shape=(area.size, area.size)).tocsr()
    weights = np.full(m + 1, 1.0 / m)
    weights[[0, -1]] /= 2
    source = np.zeros(area.shape)
    source[0, :m + 1] = weights
    V = np.zeros(area.size)
    V[keep] = spsolve(matrix[keep][:, keep].tocsc(), source.ravel()[keep],
                      permc_spec="MMD_AT_PLUS_A")
    V = V.reshape(area.shape)
    return weights @ V[a:, -1], weights @ V[a:, m], V[area > 0].max()


def kelvin(rho, Rs, delta, L, h, **options):
    """Tap resistance extrapolated to zero cell size; the re-entrant
    insulating corner makes the leading grid error scale as h^(4/3)."""
    coarse = solve_sheet(rho, Rs, delta, L, h, **options)[0]
    fine = solve_sheet(rho, Rs, delta, L, h / 2, **options)[0]
    return fine + (fine - coarse) / (2 ** (4 / 3) - 1)


def overlap_estimate(Rs, delta, L):
    W = L + 2 * delta
    return 4 * Rs * delta**2 / (3 * W**2) * (1 + delta / (2 * (W - delta)))


def threshold(Rs, delta, L, h, **options):
    """Resistivity at which spurious and interfacial resistance are equal."""
    guess = overlap_estimate(Rs, delta, L) * L**2

    def balance(log_ratio):
        rho = guess * np.exp(log_ratio)
        return kelvin(rho, Rs, delta, L, h, **options) * L**2 / rho - 2
    return guess * np.exp(brentq(balance, np.log(0.2), np.log(30), xtol=2e-4))


# Worked example: rough regime of an n+ silicon source/drain test structure
Rs, L, delta = 50.0, 2.0, 0.5
W, A, h = L + 2 * delta, L**2, 0.1
R_ov = overlap_estimate(Rs, delta, L)
rho_ss = R_ov * A
rho_2d = threshold(Rs, delta, L, h)
R_at = kelvin(rho_2d, Rs, delta, L, h)
spurious_at = R_at - rho_2d / A

# Solver against the one-dimensional result, and the tap-average theorem
flat = solve_sheet(rho_2d, Rs, 0.0, L, h, tap_arm=0.0)[0]
assert abs(flat / (rho_2d / A) - 1) < 1e-8
end, mouth, peak = solve_sheet(rho_2d, Rs, delta, L, h / 2)
assert abs(end / mouth - 1) < 1e-8
# Convergence in cell size and arm length
R_finer = kelvin(rho_2d, Rs, delta, L, h / 2)
assert abs(R_finer / R_at - 1) < 5e-3
longer = solve_sheet(rho_2d, Rs, delta, L, h, arm=2.0)[0]
normal = solve_sheet(rho_2d, Rs, delta, L, h)[0]
assert abs(longer / normal - 1) < 3e-3

# Zero-resistivity limit for a wide contact: conformal-map coefficient
arc = quad(lambda phi: np.sqrt(np.sin(phi)), 0, np.pi)[0]
kappa = 2 * (gamma(1.25) / gamma(0.75))**2
assert abs(2 * np.pi / arc**2 - kappa) < 1e-7
kappa_2d = kelvin(1e-6, 1.0, 1.0, 10.0, 1 / 8) * 12.0**2
assert abs(kappa_2d / kappa - 1) < 0.04

# Limits of the spurious resistance in the example
R_low = kelvin(1e-6 * Rs * delta**2, Rs, delta, L, h)
R_high = kelvin(1e5, Rs, delta, L, h) - 1e5 / A
R_high_check = kelvin(1e4, Rs, delta, L, h) - 1e4 / A
assert abs(R_high_check / R_high - 1) < 0.01
assert R_low < R_ov < R_high
assert R_low < spurious_at < R_high

# No overlap, but with the tap arm attached
no_overlap = kelvin(rho_2d, Rs, 0.0, L, h) - rho_2d / A
assert 0 < no_overlap < spurious_at

# Simulated readings for known true resistivities
rows = []
for rho in (0.1, 1.0, 10.0, 100.0):
    reading = kelvin(rho, Rs, delta, L, h)
    rows.append((rho, rho / A, reading, reading - rho / A,
                 reading * A, (reading - R_ov) * A))
error_ratio = [r[3] / r[1] for r in rows]
assert all(x > y for x, y in zip(error_ratio, error_ratio[1:]))
for r, ratio in zip(rows, error_ratio):
    assert (ratio > 1) == (r[0] < rho_2d)

# Dependence of the threshold on geometry, in units of Rs delta^2
geometry = [(6, rho_ss / (Rs * delta**2), rho_2d / (Rs * delta**2))]
for width, cell in ((12, 1 / 4), (24, 1 / 2)):
    side = width - 2.0
    geometry.append((width, overlap_estimate(1.0, 1.0, side) * side**2,
                     threshold(1.0, 1.0, side, cell)))
growth = [row[2] / row[1] for row in geometry]
assert growth[0] < growth[1] < growth[2]

# Effects left out of the model, for the same example
depth = 0.15
depth_shift = Rs * depth**2 / 3
kd = brentq(lambda x: x * np.tan(x) - Rs * depth**2 / rho_2d, 1e-6, 1.5)
rho_depth = Rs * (depth / kd)**2
assert abs(rho_depth / (rho_2d + depth_shift) - 1) < 1e-3
under_ratio = 1.3
rho_under = threshold(Rs, delta, L, h, under=under_ratio)
misalignment = 0.1
rho_away = threshold(Rs, delta, L, h, shift=misalignment)
rho_near = threshold(Rs, delta, L, h, shift=-misalignment)
assert rho_near < rho_2d < rho_away
T_room, T_use, alpha = 300.0, 358.0, 1e-3
rho_hot = rho_2d * (1 + alpha * (T_use - T_room))
metal_Rs = 0.05
current = 1e-4
thermal_voltage = constants.k * T_room / constants.e

print(f"Input sheet resistance: {Rs:.1f} ohm/sq")
print(f"Input contact side: {L:.2f} um; overlap: {delta:.2f} um")
print(f"Arm width: {W:.2f} um; contact area: {A:.2f} um^2")
print(f"Schreyer-Saraswat bracket: {1 + delta / (2 * (W - delta)):.4f}")
print(f"Schreyer-Saraswat overlap resistance: {R_ov:.4f} ohm")
print(f"Schreyer-Saraswat threshold: {rho_ss * TO_CM2:.3e} ohm cm^2")
print(f"2D threshold: {rho_2d * TO_CM2:.3e} ohm cm^2")
print(f"Ratio 2D / Schreyer-Saraswat threshold: {rho_2d / rho_ss:.3f}")
print(f"Transfer length at 2D threshold: {np.sqrt(rho_2d / Rs):.3f} um")
print(f"At 2D threshold: interfacial resistance {rho_2d / A:.3f} ohm")
print(f"At 2D threshold: spurious resistance {spurious_at:.3f} ohm")
print(f"At 2D threshold: Kelvin reading {R_at:.3f} ohm")
print(f"Reading change on halving cells: {100*(R_finer/R_at-1):.3f} %")
print(f"Integral of sqrt(sin) from 0 to pi: {arc:.5f}")
print(f"Wide-contact coefficient kappa, conformal map: {kappa:.4f}")
print(f"Same from 2D solution at W/delta = 12: {kappa_2d:.4f}")
print(f"Kappa Rs delta^2/W^2: {kappa * Rs * delta**2 / W**2:.4f} ohm")
print(f"Spurious resistance, 2D, rho to zero: {R_low:.4f} ohm")
print(f"Spurious resistance, 2D, large rho: {R_high:.4f} ohm")
print(f"Excess with zero overlap, W = L, same rho: {no_overlap:.4f} ohm")
print("Readings: resistances in ohm, resistivities in ohm cm^2")
for rho, interface, reading, extra, apparent, corrected in rows:
    print(f"  true rho {rho * TO_CM2:.1e}: interfacial {interface:.4f}, "
          f"reading {reading:.4f}, spurious {extra:.4f}")
    print(f"    apparent rho {apparent * TO_CM2:.3e}, "
          f"after subtraction {corrected * TO_CM2:.3e}")
print("Threshold / (Rs delta^2), dimensionless:")
for width, estimate, solved in geometry:
    print(f"  W/delta {width}: Schreyer-Saraswat {estimate:.3f}, "
          f"2D {solved:.3f}, ratio {solved / estimate:.2f}")
print(f"Rough diffusion depth: {depth:.2f} um")
print(f"Depth adds to rho: {depth_shift * TO_CM2:.2e} ohm cm^2 "
      f"({100 * depth_shift / rho_2d:.1f} % of 2D threshold)")
print(f"Threshold, sheet resistance x {under_ratio:.1f} under contact: "
      f"{rho_under * TO_CM2:.3e} ohm cm^2")
print(f"Threshold, contact {misalignment:.1f} um away from both arms: "
      f"{rho_away * TO_CM2:.3e} ohm cm^2")
print(f"Threshold, contact {misalignment:.1f} um toward both arms: "
      f"{rho_near * TO_CM2:.3e} ohm cm^2")
print(f"Rough temperature coefficient of Rs: {alpha:.1e} 1/K")
print(f"Threshold at {T_use:.0f} K (from {T_room:.0f} K): "
      f"{rho_hot * TO_CM2:.3e} ohm cm^2")
print(f"Rough metal sheet resistance: {metal_Rs:.2f} ohm/sq; "
      f"ratio to diffusion: {metal_Rs / Rs:.1e}")
print(f"Test current: {current * 1e3:.2f} mA")
print(f"Largest interface voltage at threshold resistivity: {peak * current * 1e3:.3f} mV")
print(f"Thermal voltage at {T_room:.0f} K: {thermal_voltage * 1e3:.2f} mV")
print("no test failed")
```

Printed output:

```
Input sheet resistance: 50.0 ohm/sq
Input contact side: 2.00 um; overlap: 0.50 um
Arm width: 3.00 um; contact area: 4.00 um^2
Schreyer-Saraswat bracket: 1.1000
Schreyer-Saraswat overlap resistance: 2.0370 ohm
Schreyer-Saraswat threshold: 8.148e-08 ohm cm^2
2D threshold: 1.309e-07 ohm cm^2
Ratio 2D / Schreyer-Saraswat threshold: 1.607
Transfer length at 2D threshold: 0.512 um
At 2D threshold: interfacial resistance 3.274 ohm
At 2D threshold: spurious resistance 3.274 ohm
At 2D threshold: Kelvin reading 6.547 ohm
Reading change on halving cells: -0.062 %
Integral of sqrt(sin) from 0 to pi: 2.39628
Wide-contact coefficient kappa, conformal map: 1.0942
Same from 2D solution at W/delta = 12: 1.1020
Kappa Rs delta^2/W^2: 1.5197 ohm
Spurious resistance, 2D, rho to zero: 1.5638 ohm
Spurious resistance, 2D, large rho: 3.8310 ohm
Excess with zero overlap, W = L, same rho: 0.1712 ohm
Readings: resistances in ohm, resistivities in ohm cm^2
  true rho 1.0e-09: interfacial 0.0250, reading 1.8599, spurious 1.8349
    apparent rho 7.440e-08, after subtraction -7.085e-09
  true rho 1.0e-08: interfacial 0.2500, reading 2.5701, spurious 2.3201
    apparent rho 1.028e-07, after subtraction 2.132e-08
  true rho 1.0e-07: interfacial 2.5000, reading 5.6782, spurious 3.1782
    apparent rho 2.271e-07, after subtraction 1.456e-07
  true rho 1.0e-06: interfacial 25.0000, reading 28.7161, spurious 3.7161
    apparent rho 1.149e-06, after subtraction 1.067e-06
Threshold / (Rs delta^2), dimensionless:
  W/delta 6: Schreyer-Saraswat 0.652, 2D 1.048, ratio 1.61
  W/delta 12: Schreyer-Saraswat 0.968, 2D 2.432, ratio 2.51
  W/delta 24: Schreyer-Saraswat 1.145, 2D 3.932, ratio 3.43
Rough diffusion depth: 0.15 um
Depth adds to rho: 3.75e-09 ohm cm^2 (2.9 % of 2D threshold)
Threshold, sheet resistance x 1.3 under contact: 1.480e-07 ohm cm^2
Threshold, contact 0.1 um away from both arms: 1.851e-07 ohm cm^2
Threshold, contact 0.1 um toward both arms: 8.511e-08 ohm cm^2
Rough temperature coefficient of Rs: 1.0e-03 1/K
Threshold at 358 K (from 300 K): 1.385e-07 ohm cm^2
Rough metal sheet resistance: 0.05 ohm/sq; ratio to diffusion: 1.0e-03
Test current: 0.10 mA
Largest interface voltage at threshold resistivity: 1.118 mV
Thermal voltage at 300 K: 25.85 mV
no test failed
```
